# Clearing Time and Thickness Limit in a Decaying Peroxide Bath

## Problem

A titanium nitride film is stripped in a warm mixture of ammonia, hydrogen peroxide and water. The peroxide oxidizes the film, and the oxidized titanium dissolves. Peroxide also decomposes in the bath, whether or not a film is present, and none is added.

The bath is at 333 K. A fresh bath etches at $r_0=2.0$ nm/min, and its peroxide concentration halves every $t_{1/2}=30$ min. These are rough values for such a process. Assume that

- peroxide decomposes by a first-order reaction, so that its loss rate is proportional to its concentration;
- the etch rate is proportional to the peroxide concentration, and so vanishes with it;
- temperature and all other concentrations stay constant;
- etching is uniform and starts on immersion, at $t=0$, in a fresh bath.

(a) How long does a film of thickness $d=50$ nm take to clear?

(b) What thickness can the bath not exceed, however long one waits, and is that thickness itself ever removed?

(c) What happens to a film of 100 nm?

(d) The 50 nm film is immersed some time after the bath was mixed. How late may this be if the film is still to clear?

## A first estimate by scaling

The data contain one rate, $r_0$, and one time, $t_{1/2}$. The only length they form by multiplication is

$$r_0t_{1/2}=(2.0\ \text{nm/min})(30\ \text{min})=60\ \text{nm}.$$

The limiting thickness must therefore be a pure number times 60 nm. A film much thinner than this clears before the bath has changed much, in a time near $d/r_0$. For 50 nm that time would be 25 min, which is close to a half-life, so the decay cannot be ignored.

The pure number can be bracketed without calculus. Divide time into intervals of one half-life. At corresponding moments of successive intervals the etch rate differs by a factor of two, so each interval removes half as much as the one before. If the first removes $h_1$, the total is

$$h_1\left(1+\tfrac12+\tfrac14+\cdots\right)=2h_1 .$$

During the first interval the rate falls from 2 to 1 nm/min. Hence $h_1$ lies between 30 and 60 nm, and the limit lies between 60 and 120 nm.

Replacing the falling rate by a straight line from 2 to 1 nm/min gives a mean of 1.5 nm/min. Then $h_1\approx45$ nm and the limit is about 90 nm. The 50 nm film has about 5 nm left after 30 min. At the rate of 1 nm/min then reached, this needs about 5 min more, so the estimated clearing time is 35 min.

The direction of the error is known. An exponential decay curve is convex and lies below its chord, so 45 nm is too much for the first interval. The last few nanometres are also etched at less than 1 nm/min. The true limit must be below 90 nm and the true clearing time above 35 min.

## Exact solution

### From peroxide to etch rate

Let $u(t)$ be the peroxide concentration divided by its initial value, so that $u(0)=1$. First-order decomposition with constant $k$ means

$$\frac{du}{dt}=-ku .$$

The minus sign expresses loss, with $k>0$. Dividing by $u$ and integrating from 0 to $t$ gives

$$\ln u(t)-\ln u(0)=-kt .$$

Since $\ln u(0)=0$, the solution is $u=e^{-kt}$. The half-life fixes $k$: from $e^{-kt_{1/2}}=1/2$ follows $kt_{1/2}=\ln2$, and

$$k=\frac{\ln 2}{30\ \text{min}}=0.02310\ \text{min}^{-1}.$$

It costs nothing to let the etch rate vary as a power $n>0$ of the concentration, called the reaction order in peroxide. Then

$$r(t)=r_0u^n=r_0e^{-nkt}=r_0e^{-t/\tau},\qquad \tau=\frac1{nk}.$$

The etch rate thus decays exponentially for every such $n$, but its decay time equals that of the peroxide only when $n=1$. The problem specifies $n=1$, so

$$\tau=\frac1k=43.28\ \text{min}.$$

This is the time for a fall to $1/e$ and is longer than the half-life by the factor $1/\ln2$.

### Removed thickness and its limit

The thickness removed by time $t$ is the integral of the rate:

$$h(t)=\int_0^t r_0e^{-s/\tau}\,ds
=\left[-r_0\tau e^{-s/\tau}\right]_0^t
=r_0\tau\left(1-e^{-t/\tau}\right).$$

The lower end of the integral supplies the 1, and the upper end supplies the negative exponential. Define

$$H=r_0\tau=(2.0\ \text{nm/min})(43.28\ \text{min})=86.56\ \text{nm},$$

or about 866 Å. Because $e^{-t/\tau}$ is positive at every finite time, $h(t)<H$. Because it tends to zero, $h(t)$ comes as close to $H$ as desired. So $H$ is the least upper bound of the removable thickness: every thinner film clears in a finite time, whereas a film of thickness $H$ does not. This answers (b). Strictly, there is no greatest removable thickness, only a limit that is approached.

The approach is slow. The bath could remove 43.28 nm in 30 min, 64.92 nm in 60 min and 81.15 nm in 120 min. The first value is half of $H$, as the argument from half-lives requires.

### Clearing time

The film clears when $h(t_c)=d$:

$$d=H\left(1-e^{-t_c/\tau}\right).$$

Divide by $H$ and isolate the exponential:

$$e^{-t_c/\tau}=1-\frac dH .$$

The left side is positive, so a solution requires $d<H$. Taking logarithms and multiplying by $-\tau$ gives

$$t_c=-\tau\ln\left(1-\frac dH\right),\qquad d<H .$$

The logarithm is negative, so the time is positive. For the 50 nm film, $d/H=0.5776$ and

$$t_c=-(43.28\ \text{min})\ln(0.4224)=37.30\ \text{min},$$

or 2238 s. This answers (a). Direct numerical integration of the equations for $u$ and $h$, stopped when 50 nm has been removed, also gives 37.30 min.

For (c), 100 nm exceeds $H$, so the film never clears. The remaining thickness tends to $100-86.56=13.44$ nm.

### Thin films and films near the limit

Write $x=d/H$. For small $x$ the series $-\ln(1-x)=x+x^2/2+x^3/3+\cdots$ gives

$$t_c=\tau x\left(1+\frac x2+\frac{x^2}{3}+\cdots\right)
=\frac d{r_0}\left(1+\frac x2+\frac{x^2}{3}+\cdots\right),$$

because $\tau x=\tau d/(r_0\tau)=d/r_0$. The first term is the constant-rate result. All the corrections are positive here, so the film takes longer than at constant rate, as it must in a bath that slows down. For a 5 nm film, $d/r_0=2.5$ min and the three terms shown give 2.5750 min, against 2.5751 min from numerical integration. The decay adds 3% to the time.

At the other end, let $x=1-\epsilon$ with small positive $\epsilon$. Then $t_c=\tau\ln(1/\epsilon)$. Halving the gap between $d$ and $H$ adds $\tau\ln2$, which is one half-life. A film of $0.99H=85.70$ nm needs $\tau\ln100=199.3$ min.

### Rate as a function of removed thickness

Time can be eliminated. From $h=H(1-e^{-t/\tau})$ we have $e^{-t/\tau}=1-h/H$, and therefore

$$r=r_0\left(1-\frac hH\right)=r_0-\frac h\tau .$$

The last form uses $r_0/H=1/\tau$. A plot of etch rate against removed thickness is a straight line that meets the thickness axis at $H$.

When the 50 nm film clears, the rate is $2.0\times0.4224=0.845$ nm/min. With $n=1$, the peroxide fraction left is also 0.4224. The bath still etches, but at only 42% of its first rate.

An extra thickness $\delta d$ must be removed at this final rate, so

$$\frac{dt_c}{dd}=\frac1{r(t_c)}=\frac1{r_0(1-d/H)}=1.184\ \text{min/nm}.$$

A film that is 5% too thick, by 2.5 nm, needs about 3 min more. At constant rate it would need 1.25 min more. The slope diverges as $d\to H$, so a process set close to the limit is very sensitive to small variations in thickness.

### Immersion in an aged bath

Suppose the film enters at a time $a$ after mixing. The rate at immersion is $r_0e^{-a/\tau}$, and it continues to decay with the same $\tau$. The removable thickness is now bounded by

$$H(a)=r_0e^{-a/\tau}\,\tau=He^{-a/\tau}.$$

The film can clear if $d<He^{-a/\tau}$. Multiplication by the positive quantity $e^{a/\tau}/d$ gives $e^{a/\tau}<H/d$, and taking logarithms gives

$$a<\tau\ln\frac Hd=(43.28\ \text{min})\ln\frac{86.56}{50}=23.75\ \text{min}.$$

This answers (d). The inequality is strict, and immersion just before this time leads to a very long etch.

A shorter wait is also costly. After 10 min the limit has fallen to 68.70 nm, and the clearing time counted from immersion is

$$-(43.28\ \text{min})\ln\left(1-\frac{50}{68.70}\right)=56.3\ \text{min}.$$

The film therefore clears 66.3 min after mixing instead of 37.3 min. A delay of 10 min has postponed the end by 29 min, because the early, fast part of the bath's life was not used.

## Estimate and exact result compared

| Quantity | Estimate | Exact |
|---|---:|---:|
| Limiting thickness | 90 nm | 86.6 nm |
| Clearing time, 50 nm | 35 min | 37.3 min |

The estimated limit is 4% above the exact one, and the estimated time is 6% below. Both errors have the predicted sign. The pure number left open by scaling is $H/(r_0t_{1/2})=1/\ln2\approx1.44$; the chord replaced it by 1.5.

The missing 2.3 min can be traced. After 30 min the film has $50-43.28=6.72$ nm left, not 5 nm. At 1 nm/min the difference accounts for 1.72 min. The remaining 0.58 min comes from the further fall of the rate while those 6.72 nm are removed. The constant-rate time of 25 min is 33% below the exact value, since it omits the decay altogether.

## When there is no limit

Loss of peroxide does not by itself make $H$ finite. The integral of the etch rate over all time must converge.

Consider second-order decomposition, $du/dt=-k_2u^2$, with the etch rate still equal to $r_0u$. Since $d(1/u)/dt=-u^{-2}\,du/dt=k_2$, integration from $u(0)=1$ gives $u=1/(1+k_2t)$. The removed thickness is

$$h=\int_0^t\frac{r_0\,ds}{1+k_2s}=\frac{r_0}{k_2}\ln(1+k_2t),$$

which grows without bound. To keep the same first half-life, set $1+k_2t_{1/2}=2$, so $k_2=1/(30\ \text{min})$. Solving for the time gives

$$t_c=\frac{e^{k_2d/r_0}-1}{k_2}.$$

The 50 nm film clears in 39.0 min, close to the first-order result, but the 100 nm film now clears too, in 128.8 min. The clearing time of one moderately thick film is thus a poor test of whether a limit exists.

A small etch rate that needs no peroxide has a similar effect. Let this background be $r_b=0.02$ nm/min, with the initial total rate held at $r_0$. Then $r=r_b+(r_0-r_b)e^{-t/\tau}$, and integration gives

$$h=r_bt+(r_0-r_b)\tau\left(1-e^{-t/\tau}\right).$$

The first term grows without bound. The 50 nm film clears in 37.0 min, almost as before, and the 100 nm film clears after 715 min. With a background of 1% of the initial rate, $H$ is no longer a strict limit, though it still marks where etching becomes very slow.

## The model beside a real bath

The etch rate and the peroxide half-life used here are rough assumed values and should be measured for the bath in use. Both depend on composition and temperature, and dissolved metals can speed up the decomposition. The limit also depends strongly on the reaction order. With $r_0$ and $t_{1/2}$ fixed, $H=r_0/(nk)$ is 173.1 nm for $n=0.5$, 57.7 nm for $n=1.5$ and 43.3 nm for $n=2$. The 50 nm film clears in 29.5 min, in 58.1 min and never, respectively. An order below 1 is plausible: if the active species is HO$_2^-$, formed by NH$_3$ + H$_2$O$_2$ ⇌ NH$_4^+$ + HO$_2^-$, its concentration varies roughly as the square root of both the peroxide and the ammonia concentration, so $n$ is near 0.5 and a 100 nm film would clear. The order should therefore be measured before the limit is used to set a process.

Temperature acts on both reactions. Take rough activation energies $E_e=0.6$ eV for etching and $E_d=0.8$ eV for decomposition. Since $r_0\propto e^{-E_e/k_BT}$ and $k\propto e^{-E_d/k_BT}$,

$$H=\frac{r_0}{k}\propto e^{(E_d-E_e)/k_BT}.$$

With $E_d>E_e$, heating lowers the limit. A bath 5 K hotter has $H=78.1$ nm and clears 50 nm in 29.3 min; one 5 K colder has $H=96.3$ nm and needs 48.5 min. For these energies, the hotter bath is faster for the 50 nm film, yet it can never clear an 80 nm film that the 333 K bath would clear. Constant temperature needs active control, because decomposition releases about 98 kJ per mole of peroxide. At 1.4 mol/L and a 30 min half-life this is about 2 kW in a 40 L bath at the start, or 0.8 K/min and 33 K in all if no heat is lost. With the energies above, such a bath would have a limit of about 63 nm.

Ammonia also escapes. If its half-life is 120 min and the etch rate varies as the square root of its concentration, the rate gains a factor $e^{-t\ln2/(240\ \text{min})}$. The decay constants add, which lowers the limit to 76.9 nm and raises the clearing time to 40.4 min. This leaves out the slower peroxide decomposition expected because the bath is less alkaline than one that keeps its ammonia. That acts the other way and, if strong enough, can cancel the drop in the limit: if $k$ also varies as the square root of the ammonia concentration, the limit is 86.5 nm. The pH itself need not fall, since peroxide is a weak acid and, with these half-lives, disappears faster than the ammonia.

Peroxide consumed by the film matters little here. Oxidizing nitrogen to N$_2$ releases three electrons per TiN unit, and taking titanium from oxidation state +3 to +4 releases one. These four electrons reduce two peroxide molecules, and a third is assumed to bind to the dissolved titanium. On this count, and with a TiN density of 5400 kg/m³, stripping 50 nm from one side of fifty 300 mm wafers in 40 L of bath, with 1.4 mol/L of peroxide, uses 0.08% of the initial supply and delays clearing by 0.03 min. Diffusion of peroxide to the surface is not a bottleneck either: across an assumed stagnant layer of 100 µm, with a diffusivity of $10^{-9}$ m²/s, the surface demands 0.06% of the greatest possible supply.

A surface oxide that delays the start of etching can be treated as a wait $a$, provided its duration is known. Gas bubbles that mask parts of the film break the assumption of uniform etching and are not covered; in the 40 L bath above, decomposition initially releases about 18 L of oxygen per minute.

## Computed results

```
INPUTS (rough typical values)
Bath temperature: 333 K
Initial etch rate: 2.0 nm/min
Peroxide half-life: 30 min
Film thickness: 50 nm
MAIN RESULTS
Decomposition constant k: 0.02310 1/min
Decay time tau: 43.28 min
Thickness limit H: 86.56 nm = 865.6 angstrom
Ratio d/H: 0.5776
Clearing time: 37.30 min = 2238 s
Clearing time, numerical: 37.30 min
Constant-rate estimate: 25.00 min
Peroxide fraction left at clearing: 0.4224
Etch rate at clearing: 0.845 nm/min
Slope of clearing time: 1.184 min/nm
Removable in 30 min: 43.28 nm
Removable in 60 min: 64.92 nm
Removable in 120 min: 81.15 nm
Film of 0.99 H: 85.70 nm, clears in 199.3 min
100 nm film: never clears, 13.44 nm left
5 nm film: 2.5751 min, series 2.5750 min
AGED BATH
Wait 10 min: limit 68.70 nm, clearing 56.3 min after immersion
Latest useful immersion: before 23.75 min
NEGLECTED EFFECTS
Order n = 0.5: limit 173.1 nm, clearing 29.5 min
Order n = 1.5: limit 57.7 nm, clearing 58.1 min
Order n = 2.0: limit 43.3 nm, clearing never
Second-order loss, 50 nm: 39.0 min
Second-order loss, 100 nm: 128.8 min
Activation energies: etch 0.6 eV, decomposition 0.8 eV
Shift -5 K: limit 96.3 nm, clearing 48.5 min
Shift +5 K: limit 78.1 nm, clearing 29.3 min
Ammonia half-life 120 min, rate order 0.5
Ammonia loss: limit 76.9 nm, clearing 40.4 min
Background rate: 0.02 nm/min
With background, 50 nm: 37.0 min
With background, 100 nm: 715 min
Batch: 50 wafers of 300 mm, bath 40 L
Initial peroxide: 1.4 mol/L
TiN density: 5400 kg/m3
Peroxide per TiN unit: 3
Peroxide fraction used by batch: 8.26e-04
Delay from this consumption: 0.031 min
Peroxide diffusivity: 1e-09 m2/s
Stagnant layer: 100 micrometre
Surface demand / diffusive supply: 6.2e-04
```
